**Cubic spin splitting near Gamma in a D3h monolayer**

The program examines the law $f=Ak^3\cos3\theta+O(k^5)$, where $2|f|$ is the splitting of the valence doublet, $k$ the wavevector length and $\theta$ its angle from Gamma-K. It counts the symmetry-allowed terms numerically and asserts that the first appears at degree three, with or without time reversal. It also asserts that a linear term becomes possible when the horizontal mirror or the threefold axis is removed. A three-band k.p matrix is diagonalized and compared with the derived cubic coefficient. An eleven-orbital tight-binding model with spin-orbit coupling, using rough parameters in the regime of MoS2, is then tested for the cubic power, the angular law and the double degeneracy of all bands on Gamma-M. The orbital-moment formula is asserted in the limit of weak spin-orbit coupling; at full strength the output shows it too large by about a third. The output gives $A=-0.062$ meV nm³ and a splitting of 0.126 meV at $k=1$ nm⁻¹ along Gamma-K. It also shows that a local field of 1 MV/cm or a strain of 1% produces splittings of comparable or larger size.

## Numerical check

```python
# Result under test: for a D3h monolayer with time reversal, the A1' valence
# doublet at Gamma obeys H = e(k) + f(k) tau_z, where
#     f = A k^3 cos(3 theta) + O(k^5),
# and every band is doubly degenerate on Gamma-M.
# x: lattice vector (Gamma-K); y: projected metal-sulfur bond (Gamma-M).
# k: wavevector (1/nm), theta: its angle from x, energies in eV.
# tau_z: sign of the horizontal-mirror eigenvalue; splitting = 2|f|.
# The model has 5 Mo d and 6 S p orbitals, with atomic coupling lambda L.S.
# Its parameters are rough, rounded values in the regime of monolayer MoS2.
import numpy as np
from scipy import constants as const

# ---------- 1. Count symmetry-allowed spin terms, degree by degree ----------
rng = np.random.default_rng(4)
c3, s3 = np.cos(2*np.pi/3), np.sin(2*np.pi/3)
ROT3 = np.array([[c3, -s3, 0], [s3, c3, 0], [0, 0, 1.0]])
MIRROR_H = np.diag([1.0, 1.0, -1.0])
MIRROR_V = np.diag([-1.0, 1.0, 1.0])


def count_terms(degree, operations, time_reversal):
    """Number of independent polynomial fields s(k) allowed in s(k).tau."""
    def field(k):
        mono = [k[0]**(degree-j)*k[1]**j for j in range(degree+1)]
        return np.kron(np.eye(3), np.array(mono)[None, :])
    rows = []
    for k in rng.uniform(-1, 1, (16, 2)):
        for R in operations:
            axial = np.linalg.det(R)*R
            rows.append(field(R[:2, :2] @ k) - axial @ field(k))
        if time_reversal:
            rows.append(field(-k) + field(k))
    matrix = np.vstack(rows)
    return matrix.shape[1] - np.linalg.matrix_rank(matrix, tol=1e-9)


full_group = [ROT3, MIRROR_H, MIRROR_V]
n_full = [int(count_terms(n, full_group, True)) for n in range(7)]
n_no_tr = [int(count_terms(n, full_group, False)) for n in range(7)]
n_no_v = [int(count_terms(n, [ROT3, MIRROR_H], True)) for n in range(7)]
n_no_h = int(count_terms(1, [ROT3, MIRROR_V], True))
n_no_c3 = int(count_terms(1, [MIRROR_H, MIRROR_V], True))
assert n_full == [0, 0, 0, 1, 0, 1, 0]
assert n_no_tr == [0, 0, 0, 1, 0, 1, 1]
assert n_no_v == [0, 0, 0, 2, 0, 2, 0]
assert n_no_h == 1 and n_no_c3 == 1

# ---------- 2. Minimal k.p model: A1' singlet and one E' pair ----------
gap_kp, zeta, g_lin, d_quad = 3.0, 0.08, 0.3, 0.05
k_kp, th_kp = 0.05, 0.2
kp = k_kp*np.exp(1j*th_kp)
km = np.conj(kp)
v_plus = 1j*(g_lin*kp + d_quad*km**2)
v_minus = 1j*(g_lin*km - d_quad*kp**2)


def singlet_energy(s):
    h = np.diag([0, gap_kp + s*zeta, gap_kp - s*zeta]).astype(complex)
    h[1, 0], h[2, 0] = v_plus, v_minus
    h[0, 1], h[0, 2] = np.conj(v_plus), np.conj(v_minus)
    return np.linalg.eigvalsh(h)[0]


f_kp_diag = (singlet_energy(1) - singlet_energy(-1))/2
f_kp_law = (4*zeta*g_lin*d_quad/(gap_kp**2 - zeta**2)
            * k_kp**3*np.cos(3*th_kp))
assert abs(f_kp_diag/f_kp_law - 1) < 2e-3  # remainder is of order k^2

# ---------- 3. Slater-Koster model with spin-orbit coupling ----------
A_LAT, HEIGHT = 0.316, 0.158          # nm; height of S above the Mo plane
E_Z2, E_XZ, E_X2 = -1.1, 0.0, -1.5    # Mo on-site energies
E_PXY, E_PZ = -3.6, -6.9              # S on-site energies
PD_S, PD_P = 3.7, -1.2
DD_S, DD_P, DD_D = -0.9, 0.25, 0.23
PP_S, PP_P = 1.2, -0.5
LAM_MO, LAM_S = 0.08, 0.05

# Real d orbitals as normalized traceless symmetric tensors:
# z2, xz, yz, x2-y2, xy
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2])/np.sqrt(6)
D[1][0, 2] = D[1][2, 0] = 1/np.sqrt(2)
D[2][1, 2] = D[2][2, 1] = 1/np.sqrt(2)
D[3] = np.diag([1, -1, 0])/np.sqrt(2)
D[4][0, 1] = D[4][1, 0] = 1/np.sqrt(2)
MO, TOP, BOT = slice(0, 5), slice(5, 8), slice(8, 11)


def hop_pp(n):
    nn = np.outer(n, n)
    return PP_S*nn + PP_P*(np.eye(3) - nn)


def d_parts(n):
    s = np.einsum('i,aij,j->a', n, D, n)
    return s, D @ n - np.outer(s, n)


def hop_pd(n):
    s, v = d_parts(n)
    return PD_S*np.sqrt(1.5)*np.outer(n, s) + PD_P*np.sqrt(2)*v.T


def hop_dd(n):
    s, v = d_parts(n)
    sig, pi = 1.5*np.outer(s, s), 2*v @ v.T
    return DD_S*sig + DD_P*pi + DD_D*(np.eye(5) - sig - pi)


def orbital_h(k, strain=0.0, field=0.0):
    """Spinless Hamiltonian; strain along y, field in V/nm along z."""
    onsite = [E_Z2, E_XZ, E_XZ, E_X2, E_X2] + 2*[E_PXY, E_PXY, E_PZ]
    h = np.diag(onsite).astype(complex)
    h[TOP, TOP] += field*HEIGHT*np.eye(3)
    h[BOT, BOT] -= field*HEIGHT*np.eye(3)
    stretch = np.array([1.0, 1.0 + strain])
    for m in range(6):
        ang = m*np.pi/3
        r = A_LAT*np.array([np.cos(ang), np.sin(ang)])*stretch
        dist = np.linalg.norm(r)
        n, ratio = np.append(r, 0)/dist, A_LAT/dist
        phase = np.exp(1j*np.dot(k, r))
        h[MO, MO] += phase*ratio**5*hop_dd(n)
        h[TOP, TOP] += phase*ratio**2*hop_pp(n)
        h[BOT, BOT] += phase*ratio**2*hop_pp(n)
    bond0 = np.hypot(A_LAT/np.sqrt(3), HEIGHT)
    for m in range(3):
        ang = np.pi/2 + 2*np.pi*m/3
        r = A_LAT/np.sqrt(3)*np.array([np.cos(ang), np.sin(ang)])*stretch
        phase = np.exp(1j*np.dot(k, r))
        for layer, sign in ((TOP, 1), (BOT, -1)):
            bond = np.append(r, sign*HEIGHT)
            dist = np.linalg.norm(bond)
            block = phase*(bond0/dist)**3.5*hop_pd(-bond/dist).T
            h[MO, layer] += block
            h[layer, MO] += block.conj().T
    vertical = hop_pp(np.array([0, 0, 1.0]))
    h[TOP, BOT] += vertical
    h[BOT, TOP] += vertical
    return h


# Angular momentum: vectors for p, tensor commutators for d
eps = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, l], eps[i, l, j] = 1, -1
L_P = -1j*eps
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LAMBDA_L = np.zeros((3, 11, 11), complex)
for i in range(3):
    comm = np.array([L_P[i] @ q - q @ L_P[i] for q in D])
    LAMBDA_L[i][MO, MO] = LAM_MO*np.einsum('aij,bij->ab', D, comm)
    LAMBDA_L[i][TOP, TOP] = LAM_S*L_P[i]
    LAMBDA_L[i][BOT, BOT] = LAM_S*L_P[i]
H_SO = sum(np.kron(PAULI[i], LAMBDA_L[i])/2 for i in range(3))


def spin_h(k, so_scale=1.0, **kw):
    return np.kron(np.eye(2), orbital_h(k, **kw)) + so_scale*H_SO


parity = np.zeros((11, 11))
parity[MO, MO] = np.diag([1, -1, -1, 1, 1])
parity[TOP, BOT] = parity[BOT, TOP] = np.diag([1, 1, -1])
MIRROR = np.kron(PAULI[2].real, parity)
_, mirror_vecs = np.linalg.eigh(MIRROR)
MINUS, PLUS = mirror_vecs[:, :11], mirror_vecs[:, 11:]
VAL = 6   # seventh of eleven levels: top valence band in each sector


def vec(k, theta):
    return k*np.array([np.cos(theta), np.sin(theta)])


def f_signed(k, so_scale=1.0, **kw):
    h = spin_h(k, so_scale, **kw)
    up = np.linalg.eigvalsh(PLUS.T @ h @ PLUS)[VAL]
    down = np.linalg.eigvalsh(MINUS.T @ h @ MINUS)[VAL]
    return (up - down)/2


def levels(k, **kw):
    return np.linalg.eigvalsh(spin_h(k, **kw))


def pair_gap(k, **kw):
    e = levels(k, **kw)
    return np.max(e[1::2] - e[0::2])


# Horizontal mirror is a symmetry at a general wavevector
h_test = spin_h(vec(3.0, 0.37))
assert np.max(abs(h_test @ MIRROR - MIRROR @ h_test)) < 1e-12

# The top valence state at Gamma is an isolated A1' singlet
e_orb, v_orb = np.linalg.eigh(orbital_h(np.zeros(2)))
weights = abs(v_orb[:, VAL])**2
w_z2, w_pz = weights[0], weights[7] + weights[10]
gap_up, gap_down = e_orb[7] - e_orb[6], e_orb[6] - e_orb[5]
assert abs(w_z2 + w_pz - 1) < 1e-10
assert min(gap_up, gap_down) > 0.5

# Order in k, angle, and sign reversal
f_a, f_b = f_signed(vec(0.02, 0)), f_signed(vec(0.04, 0))
exponent = np.log(abs(f_b/f_a))/np.log(2)
assert abs(exponent - 3) < 0.01
f_ref = f_signed(vec(0.2, 0))
angle_error = max(abs(f_signed(vec(0.2, t))/f_ref - np.cos(3*t))
                  for t in np.linspace(0, 2*np.pi, 25))
assert angle_error < 1e-4
k_gen = vec(3.0, 0.37)
assert abs(f_signed(k_gen) + f_signed(-k_gen)) < 1e-11

# Complete degeneracy on Gamma-M, and its absence on Gamma-K
k_M, k_K = 2*np.pi/(np.sqrt(3)*A_LAT), 4*np.pi/(3*A_LAT)
gm_gap = max(pair_gap(vec(q*k_M, np.pi/2)) for q in np.linspace(0, 1, 21))
assert gm_gap < 1e-10
assert pair_gap(vec(0.5*k_K, 0)) > 1e-4

# Coefficients of k^3 and k^5 along Gamma-K
q1, q2 = 0.2, 0.4
r1, r2 = f_signed(vec(q1, 0))/q1**3, f_signed(vec(q2, 0))/q2**3
quintic = (r2 - r1)/(q2**2 - q1**2)
cubic = r1 - quintic*q1**2

# Orbital-moment formula against the slope in spin-orbit strength
k_ex = 1.0
kx_ex = vec(k_ex, 0)
_, v_ex = np.linalg.eigh(orbital_h(kx_ex))
state = v_ex[:, VAL]
f_moment = np.real(state.conj() @ LAMBDA_L[2] @ state)/2
step = 0.01
f_slope = (f_signed(kx_ex, step) - f_signed(kx_ex, -step))/(2*step)
assert abs(f_slope/f_moment - 1) < 1e-3
f_ex = f_signed(kx_ex)
split_ex = 2*abs(f_ex)

# ---------- 4. Effects left out of the ideal symmetry result ----------
field = 1e8*1e-9                      # 1 MV/cm expressed in V/nm


def valence_split(k, **kw):
    e = levels(k, **kw)
    return e[13] - e[12]


ra = valence_split(vec(0.02, np.pi/2), field=field)
rb = valence_split(vec(0.04, np.pi/2), field=field)
assert abs(rb/ra - 2) < 0.02          # Rashba splitting is linear in k
split_field = valence_split(vec(k_ex, np.pi/2), field=field)
strain = 0.01
sa = f_signed(vec(0.01, 0), strain=strain)
sb = f_signed(vec(0.02, 0), strain=strain)
assert abs(sb/sa - 2) < 0.02          # strain splitting is linear in k
alpha_strain = sa/0.01
k_cross = np.sqrt(abs(alpha_strain/cubic))
assert pair_gap(vec(k_ex, np.pi/2), strain=strain) < 1e-10
split_tilt = 2*abs(f_signed(vec(k_ex, np.pi/6), strain=strain))
assert split_tilt > 1e-9
e_gamma, e_K = levels(np.zeros(2))[13], levels(vec(k_K, 0))[13]
temperature, lifetime = 300.0, 50e-15
kT = const.k*temperature/const.e
broadening = const.hbar/lifetime/const.e

# ---------- 5. Output ----------
print("Allowed spin terms, degrees 0-6, D3h+T:", n_full)
print("Same without time reversal:", n_no_tr)
print("Same without vertical mirror:", n_no_v)
print("Linear terms without horizontal mirror:", n_no_h)
print("Linear terms without threefold axis:", n_no_c3)
print(f"k.p inputs: D={gap_kp} eV, zeta={zeta} eV")
print(f"k.p inputs: g={g_lin} eV nm, d={d_quad} eV nm^2")
print(f"k.p point: k={k_kp} 1/nm, theta={th_kp} rad")
print(f"k.p f, diagonalized: {f_kp_diag*1e9:.4f} neV")
print(f"k.p f, formula: {f_kp_law*1e9:.4f} neV")
print(f"Lattice constant, S height: {A_LAT}, {HEIGHT} nm")
print(f"Mo on-site z2, xz/yz, x2-y2/xy: {E_Z2}, {E_XZ}, {E_X2} eV")
print(f"S on-site px/py, pz: {E_PXY}, {E_PZ} eV")
print(f"pd sigma, pi: {PD_S}, {PD_P} eV")
print(f"dd sigma, pi, delta: {DD_S}, {DD_P}, {DD_D} eV")
print(f"pp sigma, pi: {PP_S}, {PP_P} eV")
print(f"Spin-orbit lambda Mo, S: {LAM_MO}, {LAM_S} eV")
print(f"Gamma valence weights dz2, pz: {w_z2:.3f}, {w_pz:.3f}")
print(f"Spinless gaps at Gamma up, down: {gap_up:.3f}, {gap_down:.3f} eV")
print(f"Gamma-M, Gamma-K lengths: {k_M:.3f}, {k_K:.3f} 1/nm")
print(f"Fitted power of k near Gamma: {exponent:.5f}")
print(f"Largest error of cos(3 theta) law: {angle_error:.1e}")
print(f"Largest pair splitting on Gamma-M: {gm_gap:.1e} eV")
print(f"Cubic coefficient A: {cubic*1e3:.5g} meV nm^3")
print(f"Quintic coefficient: {quintic*1e3:.5g} meV nm^5")
print(f"Splitting at k={k_ex} 1/nm, Gamma-K: {split_ex*1e3:.5g} meV")
print(f"Cubic law at same k: {2*abs(cubic)*k_ex**3*1e3:.5g} meV")
for q in (0.5, 1.0, 2.0, 4.0):
    ratio = f_signed(vec(q, 0))/(cubic*q**3)
    print(f"Full f / cubic law at k={q} 1/nm: {ratio:.4f}")
print(f"Orbital-moment f at k={k_ex} 1/nm: {f_moment*1e3:.5g} meV")
print(f"Full f at same k: {f_ex*1e3:.5g} meV")
e_shift = (levels(kx_ex)[12:14].mean() - e_gamma)*1e3
print(f"Mean band energy there minus Gamma: {e_shift:.3f} meV")
print(f"Local perpendicular field: {field:.2f} V/nm (1 MV/cm)")
print(f"Field splitting on Gamma-M, same k: {split_field*1e3:.4g} meV")
print(f"Uniaxial strain along y: {strain*100:.1f} %")
print(f"Strain linear coefficient in f: {alpha_strain*1e3:.4g} meV nm")
print(f"Strain/cubic crossover k: {k_cross:.4g} 1/nm")
print(f"Strained splitting at 30 deg, same k: {split_tilt*1e3:.4g} meV")
print(f"Valence energy at K minus Gamma: {(e_K-e_gamma)*1e3:.1f} meV")
print(f"Thermal energy at {temperature:.0f} K: {kT*1e3:.2f} meV")
print(f"Boltzmann factor, Gamma vs K hole: {np.exp(-(e_K-e_gamma)/kT):.2e}")
print(f"Broadening for {lifetime*1e15:.0f} fs: {broadening*1e3:.2f} meV")
print("PASS")
```

Printed output:

```
Allowed spin terms, degrees 0-6, D3h+T: [0, 0, 0, 1, 0, 1, 0]
Same without time reversal: [0, 0, 0, 1, 0, 1, 1]
Same without vertical mirror: [0, 0, 0, 2, 0, 2, 0]
Linear terms without horizontal mirror: 1
Linear terms without threefold axis: 1
k.p inputs: D=3.0 eV, zeta=0.08 eV
k.p inputs: g=0.3 eV nm, d=0.05 eV nm^2
k.p point: k=0.05 1/nm, theta=0.2 rad
k.p f, diagonalized: 55.0533 neV
k.p f, formula: 55.0615 neV
Lattice constant, S height: 0.316, 0.158 nm
Mo on-site z2, xz/yz, x2-y2/xy: -1.1, 0.0, -1.5 eV
S on-site px/py, pz: -3.6, -6.9 eV
pd sigma, pi: 3.7, -1.2 eV
dd sigma, pi, delta: -0.9, 0.25, 0.23 eV
pp sigma, pi: 1.2, -0.5 eV
Spin-orbit lambda Mo, S: 0.08, 0.05 eV
Gamma valence weights dz2, pz: 0.968, 0.032
Spinless gaps at Gamma up, down: 2.826, 2.555 eV
Gamma-M, Gamma-K lengths: 11.480, 13.256 1/nm
Fitted power of k near Gamma: 3.00003
Largest error of cos(3 theta) law: 7.5e-09
Largest pair splitting on Gamma-M: 2.3e-14 eV
Cubic coefficient A: -0.062006 meV nm^3
Quintic coefficient: -0.00082488 meV nm^5
Splitting at k=1.0 1/nm, Gamma-K: 0.12552 meV
Cubic law at same k: 0.12401 meV
Full f / cubic law at k=0.5 1/nm: 1.0033
Full f / cubic law at k=1.0 1/nm: 1.0121
Full f / cubic law at k=2.0 1/nm: 1.0343
Full f / cubic law at k=4.0 1/nm: 1.0340
Orbital-moment f at k=1.0 1/nm: -0.083495 meV
Full f at same k: -0.062759 meV
Mean band energy there minus Gamma: -38.724 meV
Local perpendicular field: 0.10 V/nm (1 MV/cm)
Field splitting on Gamma-M, same k: 0.08783 meV
Uniaxial strain along y: 1.0 %
Strain linear coefficient in f: 0.2772 meV nm
Strain/cubic crossover k: 2.114 1/nm
Strained splitting at 30 deg, same k: 0.4829 meV
Valence energy at K minus Gamma: 219.6 meV
Thermal energy at 300 K: 25.85 meV
Boltzmann factor, Gamma vs K hole: 2.05e-04
Broadening for 50 fs: 13.16 meV
PASS
```
